**Low-frequency delay of saturated thin-film-transistor transconductance**

The program tests $g_m=g_{m0}(1-j\omega\tau+\cdots)$ with $\tau=(4/15)L^2/(\mu U)$, where $L$ is channel length, $\mu$ mobility, $U$ overdrive, $\omega$ angular frequency and $g_{m0}$ the static transconductance. It linearizes a finite-volume form of the nonlinear channel equation and asserts agreement with the derived delay and with the full frequency response at four frequencies up to $\omega L^2/(\mu U)=20$. The computed delay coefficient is 0.26664 against 0.26667, and the largest relative error in the response is $5.6\times10^{-4}$. Further assertions cover the second-order coefficients, the source-current lead, the gate capacitance, and the delay changes due to density-dependent mobility, diffusion and source resistance. A separate time integration of the nonlinear equation after small gate steps gives 2.666 ns, against 2.667 ns from the formula. For the example, an assumed 3 µm gate–drain overlap adds 3.000 ns to the terminal delay. The overlap, heating, trap, channel-shortening and tunnelling figures are estimates from stated inputs and are not independently tested.

## Verification by program

```python
"""
Low-frequency delay of the saturated transconductance of a thin-film transistor.

Result under test: gm(omega) = gm0 * (1 - j*omega*tau + ...),
    tau = (4/15) * L^2 / (mobility * overdrive).
Model: u_t = (mobility/2) * (u^2)_xx, where u is the local overdrive;
u equals the gate overdrive at the source and zero at the saturated drain.
All orders: gm0/gm = 0F1(; 5/3; 4*s/9), s = j*omega*L^2/(mobility*overdrive).
In scaled calculations y = 0 is the drain and y = 1 is the source; time is
in units tau0 = L^2/(mobility*overdrive), voltage in units of the overdrive.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.optimize import brentq
from scipy.special import hyp0f1


class ScaledChannel:
    """Finite-volume channel, linearized by differencing its nonlinear flux."""

    def __init__(self, gamma=0.0, diffusion=0.0, cells=400):
        self.h = 1.0 / cells
        self.gamma, self.diffusion = gamma, diffusion
        y = np.arange(1, cells) * self.h
        top = self.potential(1.0)
        self.u = np.array([brentq(lambda u: self.potential(u) - top * a,
                                  0.0, 1.0, xtol=1e-14) for a in y])
        eps = 1e-5
        size = cells - 1
        self.jac = np.zeros((size, size))
        for k in range(size):
            change = np.zeros(size)
            change[k] = eps
            self.jac[:, k] = (self.rate(self.u + change, 1.0)
                              - self.rate(self.u - change, 1.0)) / (2 * eps)
        self.drive = (self.rate(self.u, 1 + eps)
                      - self.rate(self.u, 1 - eps)) / (2 * eps)
        self.slope_drain = self.slope(self.u[0], eps)
        self.slope_last = self.slope(self.u[-1], eps)
        self.slope_source = self.slope(1.0, eps)

    def potential(self, u):
        return u**(2 + self.gamma) / (2 + self.gamma) + self.diffusion * u

    def slope(self, u, eps):
        return (self.potential(u + eps) - self.potential(u - eps)) / (2 * eps)

    def rate(self, u, source):
        p = np.concatenate(([0.0], self.potential(u),
                            [self.potential(source)]))
        return np.diff(p, 2) / self.h**2

    def currents(self, omega):
        """Drain and source current per unit gate voltage at one frequency."""
        matrix = 1j * omega * np.eye(len(self.u)) - self.jac
        du = np.linalg.solve(matrix, self.drive.astype(complex))
        drain = self.slope_drain * du[0] / self.h
        source = ((self.slope_source - self.slope_last * du[-1]) / self.h
                  + 1j * omega * self.h / 2)
        return drain, source


def denominator(omega):
    return hyp0f1(5 / 3, 4j * omega / 9)


def weighted_delay(local_weight):
    return quad(lambda y: y * (1 - y) / local_weight(y), 0, 1,
                epsabs=1e-11, limit=200)[0]


def gamma_delay(gamma):
    return (2 + gamma)**2 / ((3 + gamma) * (5 + 2 * gamma))


def diffusion_delay(phi):
    return weighted_delay(
        lambda y: np.sqrt(phi**2 + ((1 + phi)**2 - phi**2) * y))


coefficient = 4 / 15
low = 0.05
channel = ScaledChannel()

# Frequency response of the discretized continuity equation.
drain_low, source_low = channel.currents(low)
delay_ac = -np.angle(drain_low) / low
assert abs(delay_ac - coefficient) < 3e-4
largest_error = 0.0
for omega in (0.5, 1.0, 5.0, 20.0):
    numerical = channel.currents(omega)[0]
    error = abs(numerical * denominator(omega) - 1)
    largest_error = max(largest_error, error)
assert largest_error < 2e-3

inverse = 1 / channel.currents(0.5)[0]
second_coefficient = (1 - inverse.real) / 0.5**2
magnitude_coefficient = (abs(inverse)**2 - 1) / 0.5**2
assert abs(second_coefficient * 45 - 1) < 0.01
assert abs(magnitude_coefficient * 75 / 2 - 1) < 0.01
# Second-order term of gm itself, after the known static value is removed.
gm_second = (1 - drain_low.real) / low**2
assert abs(gm_second / (-(11 / 225)) + 1) < 0.02 or \
    abs(gm_second / (11 / 225) - 1) < 0.02

# Source lead, total gate charge and linearly weighted drain charge.
source_lead = source_low.imag / low
gate_capacitance = (source_low - drain_low).imag / low
drain_charge = quad(lambda x: x * np.sqrt(1 - x), 0, 1)[0]
assert abs(source_lead - 2 / 5) < 5e-4
assert abs(gate_capacitance - 2 / 3) < 5e-4
assert abs(drain_charge - delay_ac) < 3e-4

# Corrections: bias-dependent mobility, diffusion and source resistance.
for gamma in (0.2, 1.0):
    trial = ScaledChannel(gamma=gamma).currents(low)[0]
    assert abs(-np.angle(trial) / low - gamma_delay(gamma)) < 5e-4
trial = ScaledChannel(diffusion=0.1).currents(low)[0]
assert abs(-np.angle(trial) / low - diffusion_delay(0.1)) < 5e-4
r_test = 0.5
with_resistance = drain_low / (1 + r_test * source_low)
expected = coefficient + 0.4 * r_test / (1 + r_test)
assert abs(-np.angle(with_resistance) / low - expected) < 5e-4

# Example inputs: rough values typical of amorphous InGaZnO on glass.
length, width = 10e-6, 50e-6
mobility = 10e-4
overdrive, threshold, drain_voltage = 10.0, 1.0, 15.0
insulator, eps_ins = 200e-9, 3.9
film, eps_film = 40e-9, 10.0
overlap = 3e-6
contact_ohm_cm = 10.0
gamma_example = 0.2
mass_ratio = 0.34
temperature = 300.0
glass_conductivity = 1.1
activation_ev = 0.02
attempt_rate = 1e12
barrier_ev, tunnel_mass = 3.0, 0.4

tau0 = length**2 / (mobility * overdrive)
delay = coefficient * tau0
cap_area = const.epsilon_0 * eps_ins / insulator
cap_channel = cap_area * width * length
gm0 = width * cap_area * mobility * overdrive / length
current = gm0 * overdrive / 2
assert drain_voltage > overdrive


def step_delay(fraction, cells=200):
    """Area delay after a small gate step, nonlinear equation in SI units."""
    h = length / cells
    start = overdrive * np.sqrt(np.arange(1, cells) / cells)
    new_source = overdrive * (1 + fraction)

    def rate(_, u):
        squares = np.concatenate(([0.0], u**2, [new_source**2]))
        return mobility * np.diff(squares, 2) / (2 * h**2)

    times = np.linspace(0, 4 * tau0, 4001)
    run = solve_ivp(rate, (0, times[-1]), start, method="LSODA",
                    t_eval=times, rtol=1e-9, atol=1e-11, lband=1, uband=1)
    assert run.success
    drain = width * cap_area * mobility * run.y[0]**2 / (2 * h)
    before = width * cap_area * mobility * overdrive**2 / (2 * length)
    after = before * (1 + fraction)**2
    return trapezoid(1 - (drain - before) / (after - before), times)


delay_step = (step_delay(1e-3) + step_delay(-1e-3)) / 2
assert abs(delay_step / delay - 1) < 3e-3

# Range of validity and frequency response of the example.
frequency = 10e6
omega_scaled = 2 * np.pi * frequency * tau0
phase_exact = -np.degrees(np.angle(denominator(omega_scaled)))
phase_linear = -np.degrees(coefficient * omega_scaled)
magnitude = 1 / abs(denominator(omega_scaled))
omega_phase = brentq(lambda a: np.angle(denominator(a))
                     / (coefficient * a) - 0.95, 0.5, 8)
omega_half = brentq(lambda a: abs(denominator(a))**2 - 2, 1, 10)
to_mhz = 1e-6 / (2 * np.pi * tau0)
ft_intrinsic = gm0 / (2 * np.pi * (2 / 3) * cap_channel)
cap_overlap = cap_area * width * overlap
ft_overlap = gm0 / (2 * np.pi * (2 / 3 * cap_channel + 2 * cap_overlap))

# Neglected effects at the same operating point.
overlap_delay = cap_overlap / gm0
resistance = contact_ohm_cm * 1e-2 / width
gr = gm0 * resistance
resistance_delay = 0.4 * tau0 * gr / (1 + gr)
gamma_change = gamma_delay(gamma_example) / coefficient - 1
thermal_voltage = const.k * temperature / const.e
sheet_density = cap_area * overdrive / const.e
band_density = (mass_ratio * const.m_e * const.k * temperature
                / (np.pi * const.hbar**2))
filling = sheet_density / band_density
einstein_factor = filling / (1 - np.exp(-filling))
phi = thermal_voltage * einstein_factor / overdrive
diffusion_change = diffusion_delay(phi) / coefficient - 1
fermi_depth = -thermal_voltage * np.log(np.expm1(filling))
trap_depth = thermal_voltage * np.log(attempt_rate * delay)
decay_length = np.sqrt(eps_film / eps_ins * film * insulator)
edge_field = overdrive / (2 * length * np.sqrt(decay_length / length))
shortening = decay_length * np.arcsinh(
    (drain_voltage - overdrive) / (decay_length * edge_field))
shortening_change = (1 - shortening / length)**2 - 1
power = current * drain_voltage
radius = np.sqrt(width * length / np.pi)
heating = power / (4 * glass_conductivity * radius)
mobility_change = np.exp(activation_ev / thermal_voltage
                         * heating / (temperature + heating)) - 1
gate_field = (overdrive + threshold) / insulator
source_field = overdrive / (2 * length)
tunnel_exponent = (4 * np.sqrt(2 * tunnel_mass * const.m_e)
                   * (barrier_ev * const.e)**1.5
                   / (3 * const.hbar * const.e * gate_field))

print(f"delay/tau0: formula {coefficient:.5f}, AC solution {delay_ac:.5f}")
print(f"largest relative AC error, omega*tau0 to 20: {largest_error:.1e}")
print(f"s^2 coefficient of gm0/gm: {second_coefficient:.5f}")
print(f"s^2 coefficient of gm/gm0: {gm_second:.5f}")
print(f"omega^2 coefficient of |gm0/gm|^2: {magnitude_coefficient:.5f}")
print(f"source lead/tau0: {source_lead:.5f}")
print(f"gate capacitance/(W L C): {gate_capacitance:.5f}")
print(f"drain charge/(W L C U): {drain_charge:.5f}")
print(f"L = {length*1e6:.0f} um, W = {width*1e6:.0f} um")
print(f"mobility = {mobility*1e4:.0f} cm2/Vs, overdrive = {overdrive:.0f} V")
print(f"threshold = {threshold:.0f} V, drain = {drain_voltage:.0f} V")
print(f"insulator = {insulator*1e9:.0f} nm, permittivity = {eps_ins:.1f}")
print(f"C = {cap_area*1e5:.2f} nF/cm2")
print(f"W L C = {cap_channel*1e15:.1f} fF")
print(f"gm0 = {gm0*1e6:.2f} uS, drain current = {current*1e6:.1f} uA")
print(f"tau0 = {tau0*1e9:.2f} ns, delay = {delay*1e9:.3f} ns")
print(f"delay from nonlinear gate step = {delay_step*1e9:.3f} ns")
print(f"at {frequency/1e6:.0f} MHz: omega*tau0 = {omega_scaled:.4f}")
print(f"phase: full {phase_exact:.3f}, linear {phase_linear:.3f} degree")
print(f"|gm|/gm0 at that frequency = {magnitude:.4f}")
print(f"linear phase 5% limit: omega*tau0 = {omega_phase:.3f}, "
      f"{omega_phase*to_mhz:.1f} MHz")
print(f"|gm| 3 dB point: omega*tau0 = {omega_half:.3f}, "
      f"{omega_half*to_mhz:.1f} MHz")
print(f"single-pole 3 dB point = {to_mhz/coefficient:.1f} MHz")
print(f"current-gain cutoff, intrinsic = {ft_intrinsic/1e6:.1f} MHz")
print(f"current-gain cutoff, with overlaps = {ft_overlap/1e6:.1f} MHz")
print(f"overlap per side = {overlap*1e6:.0f} um, "
      f"C_ov = {cap_overlap*1e15:.1f} fF")
print(f"overlap adds {overlap_delay*1e9:.3f} ns to terminal delay")
print(f"terminal delay with overlap = {(delay+overlap_delay)*1e9:.3f} ns")
print(f"source contact = {contact_ohm_cm:.0f} ohm cm, "
      f"R = {resistance/1e3:.2f} kohm")
print(f"gm0 R = {gr:.4f}, added delay = {resistance_delay*1e9:.4f} ns")
print(f"static source voltage loss = {current*resistance*1e3:.1f} mV")
print(f"mobility exponent {gamma_example:.1f}: "
      f"delay change = {100*gamma_change:.2f} %")
print(f"temperature = {temperature:.0f} K, mass = {mass_ratio:.2f} m_e")
print(f"source sheet density = {sheet_density*1e-4:.3e} cm^-2")
print(f"density/(2D band density times kT) = {filling:.3f}")
print(f"degenerate Einstein factor = {einstein_factor:.3f}")
print(f"diffusion changes delay by {100*diffusion_change:.3f} %")
print(f"Fermi level below band edge at source = {fermi_depth*1e3:.1f} meV")
print(f"trap attempt rate = {attempt_rate:.0e} 1/s")
print(f"trap depth with release time equal to delay = {trap_depth:.3f} eV")
print(f"film = {film*1e9:.0f} nm, film permittivity = {eps_film:.0f}")
print(f"drain field decay length = {decay_length*1e9:.0f} nm")
print(f"channel shortening = {shortening*1e9:.0f} nm, "
      f"delay change = {100*shortening_change:.1f} %")
print(f"glass conductivity = {glass_conductivity:.1f} W/(m K)")
print(f"power = {power*1e3:.3f} mW, steady heating = {heating:.1f} K")
print(f"activation {activation_ev*1e3:.0f} meV: "
      f"mobility rise = {100*mobility_change:.1f} %")
print(f"gate insulator field = {gate_field*1e-8:.2f} MV/cm")
print(f"lateral field at source = {source_field*1e-8:.4f} MV/cm")
print(f"carrier speed at source = {mobility*source_field*100:.2e} cm/s")
print(f"tunnel barrier = {barrier_ev:.0f} eV, mass = {tunnel_mass:.1f} m_e")
print(f"tunnelling exponent = -{tunnel_exponent:.0f}")
print("no test failed")
```

Printed output:

```
delay/tau0: formula 0.26667, AC solution 0.26664
largest relative AC error, omega*tau0 to 20: 5.6e-04
s^2 coefficient of gm0/gm: 0.02221
s^2 coefficient of gm/gm0: 0.04888
omega^2 coefficient of |gm0/gm|^2: 0.02668
source lead/tau0: 0.39999
gate capacitance/(W L C): 0.66661
drain charge/(W L C U): 0.26667
L = 10 um, W = 50 um
mobility = 10 cm2/Vs, overdrive = 10 V
threshold = 1 V, drain = 15 V
insulator = 200 nm, permittivity = 3.9
C = 17.27 nF/cm2
W L C = 86.3 fF
gm0 = 8.63 uS, drain current = 43.2 uA
tau0 = 10.00 ns, delay = 2.667 ns
delay from nonlinear gate step = 2.666 ns
at 10 MHz: omega*tau0 = 0.6283
phase: full -9.582, linear -9.600 degree
|gm|/gm0 at that frequency = 0.9948
linear phase 5% limit: omega*tau0 = 3.469, 55.2 MHz
|gm| 3 dB point: omega*tau0 = 5.902, 93.9 MHz
single-pole 3 dB point = 59.7 MHz
current-gain cutoff, intrinsic = 23.9 MHz
current-gain cutoff, with overlaps = 12.6 MHz
overlap per side = 3 um, C_ov = 25.9 fF
overlap adds 3.000 ns to terminal delay
terminal delay with overlap = 5.667 ns
source contact = 10 ohm cm, R = 2.00 kohm
gm0 R = 0.0173, added delay = 0.0679 ns
static source voltage loss = 86.3 mV
mobility exponent 0.2: delay change = 5.03 %
temperature = 300 K, mass = 0.34 m_e
source sheet density = 1.078e+12 cm^-2
density/(2D band density times kT) = 0.293
degenerate Einstein factor = 1.154
diffusion changes delay by -0.299 %
Fermi level below band edge at source = 27.8 meV
trap attempt rate = 1e+12 1/s
trap depth with release time equal to delay = 0.204 eV
film = 40 nm, film permittivity = 10
drain field decay length = 143 nm
channel shortening = 404 nm, delay change = -7.9 %
glass conductivity = 1.1 W/(m K)
power = 0.647 mW, steady heating = 11.7 K
activation 20 meV: mobility rise = 2.9 %
gate insulator field = 0.55 MV/cm
lateral field at source = 0.0050 MV/cm
carrier speed at source = 5.00e+04 cm/s
tunnel barrier = 3 eV, mass = 0.4 m_e
tunnelling exponent = -408
no test failed
```
